# Choosing the Hilbert-Transform Window for the Modulus of a Photoreflectance Resonance: a numerical check

```python
"""Modulus of an isolated photoreflectance resonance by a Hilbert transform.

Result under test: for the signal Re F, with
    F = A exp(i phase) (1 - i x/gamma)^(-m),   x = E - Eg,
the Hilbert transform supplies Im F, and |F| peaks at Eg for every phase.
A finite window [Eg-L, Eg+L] leaves a small phase-dependent peak shift,
for which an expansion in gamma/L is tested against the numerical peak.
gamma: broadening; m: lineshape exponent; phase: phase of F at Eg;
A: peak modulus, set to 1; omega: electro-optic energy of a uniform field,
defined here as (e^2 field^2 hbar^2 / (8 mu))^(1/3) with reduced mass mu
(the definition with 2 mu in place of 8 mu is 4^(1/3) times larger).
General tests use gamma = 1; the worked example uses meV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import airy, gammaincc

pi = np.pi


def resonance(x, gamma, m, phase):
    return np.exp(1j * phase) * (1 - 1j * x / gamma) ** (-m)


def hilbert_matrix(n):
    """Matrix taking n equally spaced samples of Re F to Im F."""
    offset = np.arange(n)[None, :] - np.arange(n)[:, None]
    odd = offset % 2 != 0
    kernel = np.zeros((n, n))
    kernel[odd] = -2 / (pi * offset[odd])
    kernel[:, 0] *= 0.5
    kernel[:, -1] *= 0.5
    return kernel


def locate_peak(grid, modulus, half=2, degree=4):
    """Stationary point of a local polynomial fitted to log(modulus)."""
    i = half + np.argmax(modulus[half:-half])
    u = np.arange(-half, half + 1) / half
    values = np.log(modulus[i - half:i + half + 1])
    poly = np.poly1d(np.polyfit(u, values, degree))
    first, second = poly.deriv(), poly.deriv(2)
    root = 0.0
    for _ in range(20):
        root -= first(root) / second(root)
    return grid[i] + root * half * (grid[1] - grid[0])


def symmetric_shift(gamma, m, phase, length):
    g = gamma / length
    bracket = (g**m * np.sin(pi * m / 2) / m
               - g**(m + 1) * np.cos(pi * m / 2) * (m*m + 1) / (m * (m + 1)))
    return -gamma / pi * np.sin(2 * phase) * bracket


# Discrete transform against principal-value quadrature on a short window
grid = np.linspace(-5, 5, 201)
kernel = hilbert_matrix(grid.size)
signal = resonance(grid, 1, 2.5, 0.7).real
for j in (80, 97, 100, 115):
    value = quad(lambda y: resonance(y, 1, 2.5, 0.7).real, -5, 5,
                 weight='cauchy', wvar=grid[j], epsabs=1e-11, limit=200)[0]
    assert abs(kernel[j] @ signal + value / pi) < 5e-6

# Sampling error on a coarse grid and a very wide window
coarse_step = 0.5
grid = np.arange(-800, 801) * coarse_step
kernel = hilbert_matrix(grid.size)
recovered = kernel[800] @ resonance(grid, 1, 3, pi / 2).real
k = np.arange(1, 12)
sampling_loss = 2 * np.sum((-1.0)**(k + 1)
                           * gammaincc(3, k * pi / coarse_step))
assert abs((1 - recovered) - sampling_loss) < 1e-6

# Truncation: peak shift and height error, symmetric window
length = 40.0
grid = np.arange(-400, 401) * 0.1
kernel = hilbert_matrix(grid.size)
worst_law_error = 0.0
for m in (2.0, 2.5, 3.0):
    for phase in (0.4, 1.1, 2.3):
        signal = resonance(grid, 1, m, phase).real
        modulus = np.hypot(signal, kernel @ signal)
        ratio = locate_peak(grid, modulus) / symmetric_shift(1, m, phase,
                                                             length)
        worst_law_error = max(worst_law_error, abs(ratio - 1))
        height = np.sin(phase)**2 * 2 / pi * (
            -np.sin(pi * m / 2) / m * length**(-m)
            + m / (m + 1) * np.cos(pi * m / 2) * length**(-m - 1))
        assert abs((modulus[400] - 1) / height - 1) < 0.02
assert worst_law_error < 0.02

# Truncation: leading law for an asymmetric window
grid = np.arange(-500, 1001) * 0.1
kernel = hilbert_matrix(grid.size)
m, phase = 2.5, 0.4
signal = resonance(grid, 1, m, phase).real
found = locate_peak(grid, np.hypot(signal, kernel @ signal))
law = np.cos(phase) / (pi * m) * (
    np.cos(phase + pi * m / 2) * 100.0**(-m)
    - np.cos(phase - pi * m / 2) * 50.0**(-m))
assert abs(found / law - 1) < 0.06


# Uniform-field response of a parabolic three-dimensional edge, gamma = 1
def field_response(x, omega):
    du = np.sqrt(45.0) / 4000
    u = du * np.arange(1, 4001)
    s = u * u
    weight = 2 / s * np.expm1(-1j * omega**3 * s**3 / 3) * np.exp(-s)
    return np.exp(1j * np.outer(x, s)) @ weight * du


# Independent road: Airy-function absorption with Lorentzian broadening
step = 0.002
energy = -40 + step * (np.arange(120000) + 0.5)
ai, ai_prime = airy(-energy)[:2]
change = (pi * (ai_prime**2 + energy * ai**2)
          - np.sqrt(np.maximum(energy, 0)))
points = np.array([-1.0, 0.0, 1.0, 2.0])
prefactor = -1j * np.exp(1j * pi / 4) / (2 * np.sqrt(pi))
from_kernel = (prefactor * field_response(points, 0.25**(1 / 3))).imag
for x, value in zip(points, from_kernel):
    broadened = np.sum(change / ((energy - x)**2 + 1)) * step / pi
    assert abs(broadened - value) < 1e-4

x_field = np.arange(-20, 41) * 0.05


def field_shift(omega):
    return locate_peak(x_field, abs(field_response(x_field, omega)))


assert abs(field_shift(0.05) / (7.875 * 0.05**3) - 1) < 0.02

# Worked example, energies in meV
gap, gamma, m, step = 1420.2, 10.0, 2.5, 0.5
centre = 1420.0
phases_deg = (0, 45, 90, 135)
windows = (100, 50, 30)
scan = np.arange(0, 180, 5) * pi / 180
shifts, spreads, laws = {}, {}, {}
for width in windows:
    count = int(round(2 * width / step)) + 1
    grid = centre - width + step * np.arange(count)
    kernel = hilbert_matrix(count)

    def modulus_shift(phase):
        signal = resonance(grid - gap, gamma, m, phase).real
        return locate_peak(grid, np.hypot(signal, kernel @ signal)) - gap

    for degrees in phases_deg:
        shifts[width, degrees] = modulus_shift(np.radians(degrees))
    all_shifts = [modulus_shift(phase) for phase in scan]
    spreads[width] = (max(all_shifts) - min(all_shifts)) / 2
    laws[width] = abs(symmetric_shift(gamma, m, pi / 4, width))
assert abs(spreads[100] / laws[100] - 1) < 0.10
assert max(abs(shifts[100, d]) for d in phases_deg) < 0.01

grid = centre - 100 + step * np.arange(401)
kernel = hilbert_matrix(grid.size)
raw = {}
for degrees in phases_deg:
    signal = resonance(grid - gap, gamma, m, np.radians(degrees)).real
    raw[degrees] = locate_peak(grid, abs(signal)) - gap
    reduced = degrees if degrees <= 90 else degrees - 180
    law = -gamma * np.tan(np.radians(reduced) / (m + 1))
    if degrees == 90:  # two extrema of equal size, one on each side
        assert abs(abs(raw[degrees]) - abs(law)) < 0.01
    else:
        assert abs(raw[degrees] - law) < 0.01

# Baseline offset, at the phase where it acts most strongly
offset = 0.01
signal = resonance(grid - gap, gamma, m, pi / 2).real + offset
baseline_shift = (locate_peak(grid, np.hypot(signal, kernel @ signal))
                  - gap - shifts[100, 90])
baseline_law = -gamma * offset * (1 - 2 * gamma / (pi * m * 100))
assert abs(baseline_shift / baseline_law - 1) < 0.03

# Weak neighbouring line
separation, strength = 20.0, 0.1
signal = (resonance(grid - gap, gamma, m, pi / 4)
          + strength * resonance(grid - gap - separation, gamma, m,
                                 pi / 4)).real
neighbour_shift = (locate_peak(grid, np.hypot(signal, kernel @ signal))
                   - gap - shifts[100, 45])

# White noise, with a wider fit region around the peak
noise_level, trials = 0.01, 400
rng = np.random.default_rng(7)
clean = resonance(grid - gap, gamma, m, pi / 4).real
found = []
for _ in range(trials):
    signal = clean + noise_level * rng.standard_normal(grid.size)
    modulus = np.hypot(signal, kernel @ signal)
    found.append(locate_peak(grid, modulus, half=16) - gap)
noise_rms, noise_mean = np.std(found), np.mean(found)
assert abs(noise_mean) < noise_rms / 2

# Linear slope of the optical prefactor, per meV
slope = 1e-3
x = np.arange(-100, 101) * 0.1
slope_shift = locate_peak(x, (1 + slope * x)
                          * abs(resonance(x, gamma, m, 0)))
assert abs(slope_shift / (slope * gamma**2 / m) - 1) < 0.01
image = abs(resonance(2 * gap, gamma, m, 0))

# Field, exciton, heating and calibration
mass_ratio, permittivity, field_kv_cm = 0.06, 13.0, 2.0
field = field_kv_cm * 1e5
omega = 1e3 / const.e * (const.e**2 * field**2 * const.hbar**2
                         / (8 * mass_ratio * const.m_e))**(1 / 3)
field_peak_shift = gamma * field_shift(omega / gamma)
limit_field = field_kv_cm * (gamma / 3 / omega)**1.5
limit_shift = gamma * field_shift(1 / 3)
rydberg = const.value('Rydberg constant times hc in eV') * 1e3
binding = rydberg * mass_ratio / permittivity**2
gap_slope, heating = -0.45, 1.0
wavelength = const.h * const.c / (gap * 1e-3 * const.e) * 1e9
calibration = 0.1
calibration_shift = gap * calibration / wavelength

print(f"Critical-point energy: {gap/1e3:.4f} eV = {wavelength:.1f} nm")
print(f"Broadening {gamma:.1f} meV, exponent {m}, step {step} meV")
print(f"Window centre: {centre/1e3:.4f} eV")
print("Shifts from the critical point in meV:")
print("phase/deg  raw extremum  modulus +-100  +-50  +-30 meV")
for d in phases_deg:
    print(f"{d:4d} {raw[d]:9.3f} " + " ".join(
        f"{shifts[w, d]:9.5f}" for w in windows))
print("Half the phase spread of the modulus peak, and two-order law:")
for w in windows:
    print(f"+-{w} meV: found {spreads[w]:.5f}, law {laws[w]:.5f} meV")
print(f"Largest relative error of shift law at L = {length:.0f} gamma: "
      f"{worst_law_error:.1e}")
print(f"Sampling loss, m=3, step = gamma/2: found {1-recovered:.6f}, "
      f"law {sampling_loss:.6f}")
print(f"Sampling loss bound for an unlimited grid, without edge error: "
      f"{2*gammaincc(m, pi*gamma/step):.1e} of peak")
print("Neglected effects for the example:")
print(f"Baseline {offset:.0%} of peak, phase 90 deg: "
      f"{baseline_shift:.4f} meV (law {baseline_law:.4f})")
print(f"Noise {noise_level:.0%} of peak, {trials} trials: "
      f"rms {noise_rms:.4f}, mean {noise_mean:.4f} meV")
print(f"Line of strength {strength} at +{separation:.0f} meV: "
      f"{neighbour_shift:.4f} meV")
print(f"Prefactor slope {slope*1e3:.1f} per eV: {slope_shift:.4f} meV")
print(f"Negative-energy image at the peak: {image:.1e} of peak")
print(f"Reduced mass {mass_ratio} m_e, permittivity {permittivity:.0f}")
print(f"Field {field_kv_cm:.1f} kV/cm: electro-optic energy "
      f"{omega:.3f} meV")
print(f"Peak shift at this field, no Coulomb attraction: {field_peak_shift:.3f} meV "
      f"(first order {7.875*omega**3/gamma**2:.3f})")
print(f"Electro-optic energy = gamma/3 at {limit_field:.2f} kV/cm: "
      f"shift {limit_shift:.3f} meV")
print(f"Hydrogenic exciton binding energy without field: {binding:.2f} meV")
print(f"Heating {heating:.1f} K at {gap_slope} meV/K: "
      f"{heating*gap_slope:.2f} meV")
print(f"Wavelength error {calibration:.1f} nm: "
      f"{calibration_shift:.3f} meV in magnitude")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Critical-point energy: 1.4202 eV = 873.0 nm
Broadening 10.0 meV, exponent 2.5, step 0.5 meV
Window centre: 1.4200 eV
Shifts from the critical point in meV:
phase/deg  raw extremum  modulus +-100  +-50  +-30 meV
   0    -0.000  -0.00004  -0.00042  -0.00237
  45    -2.282   0.00217   0.00786   0.00704
  90     4.815   0.00000   0.00003  -0.00032
 135     2.282  -0.00220  -0.00824  -0.00972
Half the phase spread of the modulus peak, and two-order law:
+-100 meV: found 0.00218, law 0.00226 meV
+-50 meV: found 0.00805, law 0.00943 meV
+-30 meV: found 0.00843, law 0.01788 meV
Largest relative error of shift law at L = 40 gamma: 2.5e-03
Sampling loss, m=3, step = gamma/2: found 0.100283, law 0.100283
Sampling loss bound for an unlimited grid, without edge error: 4.0e-25 of peak
Neglected effects for the example:
Baseline 1% of peak, phase 90 deg: -0.0973 meV (law -0.0975)
Noise 1% of peak, 400 trials: rms 0.0530, mean 0.0077 meV
Line of strength 0.1 at +20 meV: -0.0896 meV
Prefactor slope 1.0 per eV: 0.0400 meV
Negative-energy image at the peak: 7.4e-07 of peak
Reduced mass 0.06 m_e, permittivity 13
Field 2.0 kV/cm: electro-optic energy 1.852 meV
Peak shift at this field, no Coulomb attraction: 0.464 meV (first order 0.500)
Electro-optic energy = gamma/3 at 4.83 kV/cm: shift 1.842 meV
Hydrogenic exciton binding energy without field: 4.83 meV
Heating 1.0 K at -0.45 meV/K: -0.45 meV
Wavelength error 0.1 nm: 0.163 meV in magnitude
ALL CHECKS PASSED
```
